# The vector Babinet principle for slots and strips in thin conductors: test program

```python
# Result under test: the vector Babinet principle for a thin perfect conductor.
# Behind a slotted screen the field is the dual of the field scattered by the
# complementary strips when the incident polarization is turned by 90 degrees:
#   E_slot = eta * H_scattered_strip,   t_slot + t_strip = 1  (zero order).
# Both metal patterns are solved separately for their ELECTRIC currents.
# Symbols: t = transmitted field amplitude, T = transmitted power fraction,
# N = grid cells per period, lam = vacuum wavelength / period.
# Lengths are in periods and impedances in units of the vacuum impedance,
# unless a name ends in _um. Time factor exp(-i omega t), normal incidence.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def admittances(layers, k0, kt2):
    """Modal admittances (TM, TE) seen from the mask into a layer stack."""
    tm = te = None
    for index, thickness in reversed(layers):
        kz = np.sqrt(index * index * k0 * k0 - kt2 + 0j)
        a, b = index * index * k0 / kz, kz / k0
        if thickness is None:
            tm, te = a, b
        else:
            tn = np.tan(kz * thickness)
            tm = a * (tm - 1j * a * tn) / (a - 1j * tm * tn)
            te = b * (te - 1j * b * tn) / (b - 1j * te * tn)
    return tm, te


def solve(metal, pol, lam, front, back, zs=0.0):
    """Rooftop Galerkin solution for the sheet current on a mirror-symmetric
    periodic metal pattern; zs is the sheet impedance of the metal."""
    N = len(metal)
    half = N // 2
    k0 = 2 * np.pi / lam
    m = np.arange(-3 * N, 3 * N + 1)
    mid = 3 * N
    kx, ky = 2 * np.pi * m[:, None], 2 * np.pi * m[None, :]
    kt2 = (kx**2 + ky**2).astype(float)
    safe = np.where(kt2 == 0, 1.0, kt2)
    tm1, te1 = admittances(front, k0, kt2)
    tm2, te2 = admittances(back, k0, kt2)
    ztm, zte = 1 / (tm1 + tm2), 1 / (te1 + te2)
    c = kx**2 / safe
    s_ = ky**2 / safe
    c[mid, mid] = 1.0
    gxx, gyy = c * ztm + s_ * zte, s_ * ztm + c * zte
    gyy[mid, mid] = gxx[mid, mid]
    gxy = kx * ky / safe * (ztm - zte)
    s = np.sinc(m / N)
    fx = s[:, None]**2 * s[None, :]
    fy = s[:, None] * s[None, :]**2
    cells = np.arange(N)

    def table(g, ox, oy):
        px = np.exp(2j * np.pi * np.outer(cells + ox, m) / N)
        py = np.exp(2j * np.pi * np.outer(cells + oy, m) / N)
        return px @ g @ py.T / N**2

    txx, tyy = table(gxx * fx * fx, 0, 0), table(gyy * fy * fy, 0, 0)
    txy = table(gxy * fx * fy, -0.5, 0.5)
    tyx = table(gxy * fx * fy, 0.5, -0.5)
    # exact overlap integrals of neighbouring rooftops for the metal impedance
    txx[0, 0] += 2 * zs / 3
    tyy[0, 0] += 2 * zs / 3
    for d in (1, -1):
        txx[d, 0] += zs / 6
        tyy[0, d] += zs / 6

    # one quarter of the cell is enough; mirror images carry these signs
    even, odd = (1, 1, 1, 1), (1, -1, -1, 1)
    sx, sy = (even, odd) if pol == "x" else (odd, even)
    ex = metal & np.roll(metal, 1, axis=0)
    ey = metal & np.roll(metal, 1, axis=1)
    ix, jx = np.nonzero(ex[:half + 1, :half])
    iy, jy = np.nonzero(ey[:half, :half + 1])
    if pol == "y":
        keep = ix % half > 0
        ix, jx = ix[keep], jx[keep]
    else:
        keep = jy % half > 0
        iy, jy = iy[keep], jy[keep]
    X = [(ix, jx), (-ix % N, jx), (ix, N - 1 - jx), (-ix % N, N - 1 - jx)]
    Y = [(iy, jy), (N - 1 - iy, jy), (iy, -jy % N), (N - 1 - iy, -jy % N)]

    def block(t, rows, images, signs):
        return sum(sg * t[(rows[0][:, None] - q[0]) % N,
                          (rows[1][:, None] - q[1]) % N]
                   for sg, q in zip(signs, images))

    A = np.block([[block(txx, X[0], X, sx), block(txy, X[0], Y, sy)],
                  [block(tyx, Y[0], X, sx), block(tyy, Y[0], Y, sy)]])
    exc = 2 * tm1[mid, mid] / (tm1[mid, mid] + tm2[mid, mid])
    rhs = np.zeros(len(ix) + len(iy), complex)
    if pol == "x":
        rhs[:len(ix)] = exc
    else:
        rhs[len(ix):] = exc
    coef = np.linalg.solve(A, rhs)
    Cx, Cy = np.zeros((N, N), complex), np.zeros((N, N), complex)
    for sg, q in zip(sx, X):
        Cx[q] += sg * coef[:len(ix)]
    for sg, q in zip(sy, Y):
        Cy[q] += sg * coef[len(ix):]
    p0 = np.exp(-2j * np.pi * np.outer(m, cells) / N)
    ph = np.exp(-2j * np.pi * np.outer(m, cells + 0.5) / N)
    Jx = fx * (p0 @ Cx @ ph.T) / N**2
    Jy = fy * (ph @ Cy @ p0.T) / N**2
    Ex, Ey = -(gxx * Jx + gxy * Jy), -(gxy * Jx + gyy * Jy)
    if pol == "x":
        Ex[mid, mid] += exc
    else:
        Ey[mid, mid] += exc
    e_tm = abs(kx * Ex + ky * Ey)**2 / safe
    e_te = abs(Ex)**2 + abs(Ey)**2 - e_tm
    flux = np.sum(tm2.real * e_tm + te2.real * e_te) / tm1[mid, mid].real
    t = (Ex if pol == "x" else Ey)[mid, mid]
    return {"t": t, "flux": flux, "Jx": Jx, "Ey": Ey, "m": m, "k0": k0}


def field_at(modes, sol, x, y, depth):
    """Sum Floquet orders at (x, y) from the slot centre, vacuum index 1."""
    k = 2 * np.pi * sol["m"]
    kz = np.sqrt(sol["k0"]**2 - k[:, None]**2 - k[None, :]**2 + 0j)
    px, py = np.exp(1j * k * (x + 0.5)), np.exp(1j * k * (y + 0.5))
    return px @ (modes * np.exp(1j * kz * depth)) @ py


def strip_mask(N):
    metal = np.zeros((N, N), bool)
    a, b, mid = 5 * N // 16, N // 16, N // 2
    metal[mid - a:mid + a, mid - b:mid + b] = True
    return metal


def extrapolate(v32, v48):
    """Remove the error linear in the cell size from grids 32 and 48."""
    return 3 * v48 - 2 * v32


vac = [(1.0, None)]
strips = {N: strip_mask(N) for N in (16, 32, 48)}
screens = {N: ~strips[N] for N in strips}

# ---- resonances of the two separate metal problems
scan = np.linspace(1.06, 2.2, 30)
scan_T = [abs(solve(screens[16], "y", w, vac, vac)["t"])**2 for w in scan]
guess = scan[int(np.argmax(scan_T))]
lo, hi = max(1.03, 0.88 * guess), 1.12 * guess
res_slot, res_strip = {}, {}
for N in strips:
    res_slot[N] = brentq(lambda w: solve(screens[N], "y", w, vac, vac)["t"].imag,
                         lo, hi, xtol=1e-5)
    res_strip[N] = brentq(lambda w: solve(strips[N], "x", w, vac, vac)["t"].imag,
                          lo, hi, xtol=1e-5)
    print(f"N={N}: resonance wavelength/period slot {res_slot[N]:.4f}, "
          f"strip {res_strip[N]:.4f}")
x_slot = extrapolate(res_slot[32], res_slot[48])
x_strip = extrapolate(res_strip[32], res_strip[48])
print(f"extrapolated: slot {x_slot:.4f}, strip {x_strip:.4f}, "
      f"difference {100 * abs(x_slot / x_strip - 1):.2f} %")
assert abs(res_slot[48] - res_strip[48]) < abs(res_slot[16] - res_strip[16])
assert abs(x_slot / x_strip - 1) < 0.01  # remaining second-order grid error

# ---- complex transmission, rotated polarization, on and off resonance
saved = {}
for factor in (1.0, 1.2, 1.6):
    w = factor * x_slot
    ts, tc = {}, {}
    for N in (32, 48):
        a = solve(screens[N], "y", w, vac, vac)
        b = solve(strips[N], "x", w, vac, vac)
        ts[N], tc[N] = a["t"], b["t"]
        if factor == 1.0:
            saved[N] = (a, b)
    t1, t2 = extrapolate(ts[32], ts[48]), extrapolate(tc[32], tc[48])
    errors = [abs(ts[N] + tc[N] - 1) for N in (32, 48)] + [abs(t1 + t2 - 1)]
    print(f"wavelength/resonance {factor:.1f}: T_slot {abs(t1)**2:.3f}, "
          f"R_strip {abs(1 - t2)**2:.3f}")
    print("  |t_slot+t_strip-1| N=32, 48, extrapolated: "
          + ", ".join(f"{e:.4f}" for e in errors))
    assert errors[2] < 0.03  # second-order grid error near a resonance

# ---- the other polarization pair, and the unrotated control
other = {N: (solve(screens[N], "x", x_slot, vac, vac)["t"],
             solve(strips[N], "y", x_slot, vac, vac)["t"]) for N in (32, 48)}
t_along = extrapolate(other[32][0], other[48][0])
t_across = extrapolate(other[32][1], other[48][1])
control = abs(other[48][0] + saved[48][1]["t"] - 1)
print(f"E along slot, at resonance: T_slot {abs(t_along)**2:.6f}")
print(f"other rotated pair |sum-1|: {abs(t_along + t_across - 1):.4f}")
print(f"unrotated control |sum-1|: {control:.3f}")
assert abs(t_along + t_across - 1) < 0.03
assert abs(t_along)**2 < 0.1
assert control > 0.5

# ---- near field: slot electric field against the strip's magnetic field
depth = 0.05
near = []
for x, y in ((0, 0), (0.2, 0), (0, 0.5)):
    e = {N: field_at(saved[N][0]["Ey"], saved[N][0], x, y, depth)
         for N in (32, 48)}
    h = {N: field_at(saved[N][1]["Jx"] / 2, saved[N][1], x, y, depth)
         for N in (32, 48)}
    near.append((extrapolate(e[32], e[48]), extrapolate(h[32], h[48])))
    print(f"depth 0.05, x={x:.1f}, y={y:.1f} periods: |E_slot| "
          f"{abs(near[-1][0]):.3f}, |eta H_strip| {abs(near[-1][1]):.3f}")
for e, h in near:
    assert abs(e - h) < 0.05 * abs(near[0][0])  # grid error of both solutions

# ---- worked example: gold slot mask, CO2 laser line, polymer resist
lam_um, index = 10.6, 1.45
period_um = lam_um / (index * x_slot)
width_um = 0.125 * period_um
print(f"laser wavelength {lam_um:.1f} um, common index {index:.2f}")
print(f"period {period_um:.3f} um; wavelength in medium {lam_um / index:.3f} um")
print(f"slot length {0.625 * period_um:.3f} um, width {width_um:.3f} um")
print(f"half wavelength in medium {lam_um / (2 * index):.3f} um")
print(f"open area fraction {strips[48].mean():.4f}")
print(f"depth of field points {depth * period_um:.3f} um")
print(f"intensity/incident under slot {abs(near[0][0])**2:.2f}, "
      f"between slots {abs(near[2][0])**2:.4f}")
assert lam_um / index > period_um  # only the zero order propagates

# ---- sizes of neglected effects (rough typical material parameters)
hbar_c = const.hbar * const.c / const.e * 1e6  # eV um
plasma_eV, damping_eV, film_um = 9.0, 0.07, 0.060


def gold(wavelength_um):
    k0 = 2 * np.pi / wavelength_um
    sigma = (plasma_eV / hbar_c)**2 / (damping_eV / hbar_c - 1j * k0)
    gamma = np.sqrt(-1j * k0 * sigma)
    sheet = gamma / (2 * sigma * np.tanh(gamma * film_um / 2))
    return k0, sigma, gamma, sheet


k0, sigma, gamma, sheet = gold(lam_um)
n_gold = np.sqrt(1 + 1j * sigma / k0)
theta = n_gold * k0 * film_um
e_front = np.cos(theta) - 1j * index / n_gold * np.sin(theta)
h_front = index * np.cos(theta) - 1j * n_gold * np.sin(theta)
leak = abs(2 * index / (index * e_front + h_front))**2
print(f"gold: plasma energy {plasma_eV:.1f} eV, damping {damping_eV:.2f} eV, "
      f"film {1000 * film_um:.0f} nm")
print(f"gold field penetration depth {1000 / gamma.real:.1f} nm")
print(f"transmission of unslotted film {leak:.2e}")
print(f"film thickness/slot width {film_um / width_um:.3f}, "
      f"phase across film {index * k0 * film_um:.4f} rad")

# The period is set so that the ideal N=32 resonance is at the laser line;
# this removes the grid shift common to all cases, but not grid errors that
# differ between them. With gold the edge currents are poorly resolved at N=32,
# and the gold-film power at 10.6 um comes out about 0.07 too high.
p32_um = lam_um / (index * res_slot[32])
film = 1.0 / p32_um  # resist film of 1 um in periods
print(f"period used for the N=32 comparisons {p32_um:.3f} um")
cases = [
    ("ideal", 1.45, [(1.45, None)], False, True),
    ("gold film", 1.45, [(1.45, None)], True, True),
    ("indices 1.40/1.50", 1.40, [(1.50, None)], False, True),
    ("resist index 1.45+0.05i", 1.45, [(1.45 + 0.05j, None)], False, True),
    ("air instead of resist", 1.45, [(1.0, None)], False, True),
    ("1 um resist on silicon (3.4)", 1.45, [(1.45, film), (3.4, None)],
     False, False),
    ("gold, 1.40, 1 um of 1.50+0.05i, silicon", 1.40,
     [(1.50 + 0.05j, film), (3.4, None)], True, False),
]
print("power fraction into resist side at 10.6 um, and peak wavelength:")
for label, n_front, back, use_gold, find_peak in cases:
    def power(wavelength_um):
        zs = gold(wavelength_um)[3] if use_gold else 0.0
        return solve(screens[32], "y", wavelength_um / p32_um,
                     [(n_front, None)], back, zs)["flux"]
    value = power(lam_um)
    line = f"  {label}: {value:.3f}"
    if find_peak:
        best = minimize_scalar(lambda w: -power(w), method="bounded",
                               bounds=(1.04 * 1.5 * p32_um, 13.0),
                               options={"xatol": 0.005})
        line += f", peak {best.x:.2f} um ({-best.fun:.3f})"
    print(line)
    if label == "ideal":
        assert abs(value - 1) < 1e-3  # scale invariance with the index
        assert abs(best.x - lam_um) < 0.03
    assert 0 < value < 1 + 1e-6

print("success")
```

Output:

```
N=16: resonance wavelength/period slot 1.4089, strip 1.3641
N=32: resonance wavelength/period slot 1.3916, strip 1.3690
N=48: resonance wavelength/period slot 1.3862, strip 1.3711
extrapolated: slot 1.3754, strip 1.3754, difference 0.00 %
wavelength/resonance 1.0: T_slot 1.022, R_strip 1.005
  |t_slot+t_strip-1| N=32, 48, extrapolated: 0.1937, 0.1313, 0.0108
wavelength/resonance 1.2: T_slot 0.194, R_strip 0.194
  |t_slot+t_strip-1| N=32, 48, extrapolated: 0.0777, 0.0515, 0.0016
wavelength/resonance 1.6: T_slot 0.038, R_strip 0.038
  |t_slot+t_strip-1| N=32, 48, extrapolated: 0.0275, 0.0183, 0.0002
E along slot, at resonance: T_slot 0.000394
other rotated pair |sum-1|: 0.0001
unrotated control |sum-1|: 0.998
depth 0.05, x=0.0, y=0.0 periods: |E_slot| 9.028, |eta H_strip| 8.914
depth 0.05, x=0.2, y=0.0 periods: |E_slot| 5.804, |eta H_strip| 5.726
depth 0.05, x=0.0, y=0.5 periods: |E_slot| 0.236, |eta H_strip| 0.234
laser wavelength 10.6 um, common index 1.45
period 5.315 um; wavelength in medium 7.310 um
slot length 3.322 um, width 0.664 um
half wavelength in medium 3.655 um
open area fraction 0.0781
depth of field points 0.266 um
intensity/incident under slot 81.50, between slots 0.0559
gold: plasma energy 9.0 eV, damping 0.07 eV, film 60 nm
gold field penetration depth 24.6 nm
transmission of unslotted film 4.90e-05
film thickness/slot width 0.090, phase across film 0.0516 rad
period used for the N=32 comparisons 5.253 um
power fraction into resist side at 10.6 um, and peak wavelength:
  ideal: 1.000, peak 10.60 um (1.000)
  gold film: 0.695, peak 10.96 um (0.771)
  indices 1.40/1.50: 0.999, peak 10.62 um (0.999)
  resist index 1.45+0.05i: 0.972, peak 10.58 um (0.972)
  air instead of resist: 0.288, peak 9.30 um (0.966)
  1 um resist on silicon (3.4): 0.934
  gold, 1.40, 1 um of 1.50+0.05i, silicon: 0.679
success
```
